# Classical Heat Conduction by Diffusing Modes in a Debye Solid: verification in Python

```python
"""
Result under test: for a Debye solid with one sound speed v and n atoms per
volume, classical modes with diffusivity D = omega/(3 pi n^(2/3)) conduct
(9/(2 pi^2))^(1/3) = 0.77 times the Cahill-Pohl value, i.e. 23 percent less.
Symbols: omega angular frequency, omega_D Debye cutoff, theta Debye
temperature, kappa thermal conductivity. SI units inside the program.
Cahill-Pohl modes have a free path of half a wavelength.
"""
import numpy as np
from scipy.constants import k as kB, hbar, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq

pi = np.pi

# Rough typical inputs in the regime of amorphous silica
n = 66e27
v = 4500.0
T_use = 350.0
v_long, v_trans = 6000.0, 3800.0
band_energy_meV, band_share = 130.0, 2 / 9
wave_edge_Hz, wave_path = 1e12, 10e-9

omega_D = v * (6 * pi**2 * n)**(1 / 3)
theta = hbar * omega_D / kB


def diffusivity_hop(omega):
    return omega / (3 * pi * n**(2 / 3))


def diffusivity_half_wave(omega, speed=v):
    free_path = 0.5 * (2 * pi * speed / omega)
    return speed * free_path / 3


def heat_weight(omega, T):
    """Mode heat capacity divided by kB."""
    half = hbar * omega / (2 * kB * T)
    return (half / np.sinh(half))**2


def kappa_hop(T=None):
    """Frequency integral; T=None means classical modes."""
    def integrand(u):
        omega = u * omega_D
        density = 3 * omega**2 / (2 * pi**2 * v**3)
        weight = 1.0 if T is None else heat_weight(omega, T)
        return density * kB * weight * diffusivity_hop(omega) * omega_D
    return quad(integrand, 0, 1, epsabs=0, epsrel=1e-10, limit=200)[0]


def kappa_cahill_pohl(T, speeds=(v, v, v)):
    """Usual Cahill-Pohl formula with one cutoff per branch."""
    total = 0.0
    for speed in speeds:
        th = hbar * speed * (6 * pi**2 * n)**(1 / 3) / kB
        integral = quad(lambda x: x**3 / (4 * np.sinh(x / 2)**2),
                        0, th / T, epsabs=0, epsrel=1e-10, limit=200)[0]
        total += speed * (T / th)**2 * integral
    return (pi / 6)**(1 / 3) * kB * n**(2 / 3) * total


# Closed classical results
coef_hop = 3 / (4 * pi) * (6 * pi**2)**(1 / 3)
coef_cp = 1.5 * (pi / 6)**(1 / 3)
scale = kB * n**(2 / 3) * v
k_hop, k_cp = coef_hop * scale, coef_cp * scale
ratio = (9 / (2 * pi**2))**(1 / 3)


# Explicit sum over the wavevectors of a periodic box
def box_sum(radius, T=None):
    m = np.arange(-radius, radius + 1)
    m2 = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2)
    m2 = m2[(m2 > 0) & (m2 <= radius**2)]
    volume = m2.size / n
    omega = v * 2 * pi / volume**(1 / 3) * np.sqrt(m2)
    if T is None:
        heat = kB
    else:
        dT = 0.05

        def energy(temp):
            return hbar * omega / np.expm1(hbar * omega / (kB * temp))
        heat = (energy(T + dT) - energy(T - dT)) / (2 * dT)
    hop = 3 * np.sum(heat * diffusivity_hop(omega)) / volume
    half = 3 * np.sum(heat * diffusivity_half_wave(omega)) / volume
    return hop, half


small_hop, small_half = box_sum(25)
large_hop, large_half = box_sum(60)
assert abs(large_hop / k_hop - 1) < 3e-3      # finite box
assert abs(large_half / k_cp - 1) < 3e-3
assert abs(large_hop / large_half - ratio) < 3e-3
warm_hop, warm_half = box_sum(60, T_use)
k_hop_T, k_cp_T = kappa_hop(T_use), kappa_cahill_pohl(T_use)
assert abs(warm_hop / k_hop_T - 1) < 3e-3
assert abs(warm_half / k_cp_T - 1) < 3e-3

# Random walks: mean square distance per time for two step-length laws
rng = np.random.default_rng(7)
walkers, steps = 20000, 100
directions = rng.normal(size=(walkers, steps, 3))
directions /= np.linalg.norm(directions, axis=2)[:, :, None]
lengths = rng.exponential(size=(walkers, steps))
end_exp = np.sum(directions * lengths[:, :, None], axis=1)
end_fixed = np.sum(directions, axis=1)
walk_exp = np.mean(np.sum(end_exp**2, axis=1)) / (6 * steps)
walk_fixed = np.mean(np.sum(end_fixed**2, axis=1)) / (6 * steps)
assert abs(walk_exp * 3 - 1) < 0.04           # sampling noise below 1 percent
assert abs(walk_fixed * 6 - 1) < 0.04

# Crossing of the two diffusivities
crossing = brentq(lambda u: diffusivity_hop(u * omega_D)
                  - diffusivity_half_wave(u * omega_D), 0.1, 1.0)
assert abs(crossing - (pi / 6)**(1 / 3)) < 1e-9


# Temperature dependence of the ratio
def ratio_at(T):
    return kappa_hop(T) / kappa_cahill_pohl(T)


T_high = 2 * theta
assert abs(ratio_at(T_high) / ratio - (1 - (theta / T_high)**2 / 72)) < 2e-5
T_low = theta / 100
low_power = np.log2(ratio_at(2 * T_low) / ratio_at(T_low))
assert abs(low_power - 2) < 1e-3
curve = [ratio_at(T) for T in np.geomspace(10, 3000, 25)]
assert np.all(np.diff(curve) > 0) and curve[-1] < ratio

# Unequal speeds, classical limit
speeds = np.array([v_long, v_trans, v_trans])
v_mean = speeds.mean()
v_debye = np.mean(speeds**-3.0)**(-1 / 3)
k_cp_split = kappa_cahill_pohl(1e5, speeds)


def branch_integral(speed, cutoff, factor):
    return quad(lambda u: (u * cutoff)**2 / (2 * pi**2 * speed**3)
                * factor(u * cutoff) * cutoff, 0, 1)[0]


k_own = sum(kB * branch_integral(s, s * (6 * pi**2 * n)**(1 / 3),
                                 diffusivity_hop) for s in speeds)
common = omega_D * brentq(
    lambda u: sum(branch_integral(s, u * omega_D, lambda w: 1.0)
                  for s in speeds) / (3 * n) - 1, 0.3, 2.0)
k_common = sum(kB * branch_integral(s, common, diffusivity_hop)
               for s in speeds)
ratio_own, ratio_common = k_own / k_cp_split, k_common / k_cp_split
assert abs(ratio_own - ratio) < 1e-5
assert abs(ratio_common - ratio * v_debye / v_mean) < 1e-5

# Stiff band: a share of the modes moved to one high frequency
omega_band = band_energy_meV * 1e-3 * charge / hbar
band_full = 3 * n * kB * diffusivity_hop(omega_band)
band_weight = heat_weight(omega_band, T_use)
k_band_classical = (1 - band_share) * k_hop + band_share * band_full
k_band_T = (1 - band_share) * k_hop_T + band_share * band_full * band_weight

# Long waves that propagate instead of hopping
wave_share = (2 * pi * wave_edge_Hz / omega_D)**3
k_waves = 3 * n * wave_share * kB * v * wave_path / 3


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Atom density (rough input)", f"{n / 1e27:.0f}", "nm^-3")
show("Single sound speed (rough input)", f"{v / 1e3:.1f}", "km/s")
show("Temperature of use", f"{T_use:.0f}", "K")
show("Debye cutoff omega_D", f"{omega_D / 1e12:.2f}", "rad/ps")
show("Debye cutoff energy", f"{hbar * omega_D / charge * 1e3:.1f}", "meV")
show("Debye temperature", f"{theta:.0f}", "K")
show("Hop diffusivity at cutoff",
     f"{diffusivity_hop(omega_D) * 1e6:.3f}", "mm^2/s")
show("Half-wave diffusivity at cutoff",
     f"{diffusivity_half_wave(omega_D) * 1e6:.3f}", "mm^2/s")
show("Crossing frequency / omega_D", f"{crossing:.4f}")
show("Coefficient of kB n^(2/3) v, hop model", f"{coef_hop:.4f}")
show("Coefficient of kB n^(2/3) v, Cahill-Pohl", f"{coef_cp:.4f}")
show("Classical kappa, hop model", f"{k_hop:.3f}", "W/(m K)")
show("Classical kappa, Cahill-Pohl", f"{k_cp:.3f}", "W/(m K)")
show("Classical ratio", f"{ratio:.4f}")
show("Classical deficit", f"{100 * (1 - ratio):.1f}", "percent")
show("Box-sum ratio, radius 25", f"{small_hop / small_half:.5f}")
show("Box-sum ratio, radius 60", f"{large_hop / large_half:.5f}")
show("Box-sum ratio shift, 25 to 60",
     f"{large_hop / large_half - small_hop / small_half:.1e}")
show("Walk D/(l^2/tau), exponential steps", f"{walk_exp:.3f}")
show("Walk D/(l^2/tau), fixed steps", f"{walk_fixed:.3f}")
show("Classical ratio, fixed steps in hop model only", f"{ratio / 2:.3f}")
show("Kappa at T of use, hop model", f"{k_hop_T:.3f}", "W/(m K)")
show("Kappa at T of use, Cahill-Pohl", f"{k_cp_T:.3f}", "W/(m K)")
show("Ratio at T of use", f"{k_hop_T / k_cp_T:.4f}")
show("Deficit at T of use", f"{100 * (1 - k_hop_T / k_cp_T):.1f}", "percent")
show("High-T law for ratio at T of use",
     f"{ratio * (1 - (theta / T_use)**2 / 72):.4f}")
show("Low-T power of T in the ratio", f"{low_power:.3f}")
show("Longitudinal speed (rough input)", f"{v_long / 1e3:.1f}", "km/s")
show("Transverse speed (rough input)", f"{v_trans / 1e3:.1f}", "km/s")
show("Mean branch speed", f"{v_mean / 1e3:.3f}", "km/s")
show("Debye mean speed v_D", f"{v_debye / 1e3:.3f}", "km/s")
show("Classical ratio, own branch cutoffs", f"{ratio_own:.4f}")
show("Classical ratio, common cutoff in hop model only", f"{ratio_common:.4f}")
show("Stiff band energy (rough input)", f"{band_energy_meV:.0f}", "meV")
show("Stiff band share of modes (rough input)", f"{band_share:.3f}")
show("Band heat capacity / kB at T of use", f"{band_weight:.3f}")
show("Classical hop kappa with band", f"{k_band_classical:.3f}", "W/(m K)")
show("Classical ratio, band in hop model only", f"{k_band_classical / k_cp:.3f}")
show("Hop kappa with band at T of use", f"{k_band_T:.3f}", "W/(m K)")
show("Ratio at T of use, band in hop model only", f"{k_band_T / k_cp_T:.3f}")
show("Propagating-wave edge (rough input)", f"{wave_edge_Hz / 1e12:.0f}", "THz")
show("Propagating-wave path (rough input)", f"{wave_path * 1e9:.0f}", "nm")
show("Share of modes below the edge", f"{wave_share:.1e}")
show("Kappa of propagating waves", f"{k_waves:.3f}", "W/(m K)")
print("every check passed")
```

It prints:

```
Atom density (rough input): 66 nm^-3
Single sound speed (rough input): 4.5 km/s
Temperature of use: 350 K
Debye cutoff omega_D: 70.88 rad/ps
Debye cutoff energy: 46.7 meV
Debye temperature: 541 K
Hop diffusivity at cutoff: 0.461 mm^2/s
Half-wave diffusivity at cutoff: 0.299 mm^2/s
Crossing frequency / omega_D: 0.8060
Coefficient of kB n^(2/3) v, hop model: 0.9305
Coefficient of kB n^(2/3) v, Cahill-Pohl: 1.2090
Classical kappa, hop model: 0.944 W/(m K)
Classical kappa, Cahill-Pohl: 1.227 W/(m K)
Classical ratio: 0.7697
Classical deficit: 23.0 percent
Box-sum ratio, radius 25: 0.77024
Box-sum ratio, radius 60: 0.76977
Box-sum ratio shift, 25 to 60: -4.7e-04
Walk D/(l^2/tau), exponential steps: 0.336
Walk D/(l^2/tau), fixed steps: 0.167
Classical ratio, fixed steps in hop model only: 0.385
Kappa at T of use, hop model: 0.829 W/(m K)
Kappa at T of use, Cahill-Pohl: 1.114 W/(m K)
Ratio at T of use: 0.7446
Deficit at T of use: 25.5 percent
High-T law for ratio at T of use: 0.7441
Low-T power of T in the ratio: 2.000
Longitudinal speed (rough input): 6.0 km/s
Transverse speed (rough input): 3.8 km/s
Mean branch speed: 4.533 km/s
Debye mean speed v_D: 4.180 km/s
Classical ratio, own branch cutoffs: 0.7697
Classical ratio, common cutoff in hop model only: 0.7097
Stiff band energy (rough input): 130 meV
Stiff band share of modes (rough input): 0.222
Band heat capacity / kB at T of use: 0.256
Classical hop kappa with band: 1.514 W/(m K)
Classical ratio, band in hop model only: 1.234
Hop kappa with band at T of use: 0.845 W/(m K)
Ratio at T of use, band in hop model only: 0.759
Propagating-wave edge (rough input): 1 THz
Propagating-wave path (rough input): 10 nm
Share of modes below the edge: 7.0e-04
Kappa of propagating waves: 0.029 W/(m K)
every check passed
```
